# Ion exposure time for removing 0.5 nm of silicon: a numerical check

```python
"""
Result under test: singly charged ions of current density J, each removing
on average Y silicon atoms, remove a thickness d in the time
t = e n d / (Y J).
For Y = 0.1, J = 0.1 mA/cm^2 and d = 0.5 nm this is about 40 s.
e: elementary charge, n: atomic density of crystalline silicon (8 / a^3),
a: lattice constant. Also tested: the spread from random ion arrival, the
slowing when a finite reacted layer is used up, sputtering of bare silicon,
the reading of the ion current, and the arrival of residual chlorine.
Lengths are in cm inside the program, except for nm in the integration of
the rates and SI units in the chlorine part before conversion.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12345)
NM = 1e-7                                   # one nanometre in cm
e = const.e
a = const.value("lattice parameter of silicon") * 100.0

# Inputs
ion_yield = 0.1                             # silicon atoms per ion
current = 1e-4                              # A/cm^2
depth = 0.5 * NM
bare_yield = 0.01                           # rough, unchlorinated silicon
double_fraction = 0.05                      # rough, doubly charged ions
electrons_per_ion = 0.1                     # rough, secondary electrons
residual_torr = 1e-6                        # chosen residual Cl2 pressure
gas_temperature = 300.0                     # K
cl2_mass_u = 70.9

# Derived formulas
density = 8 / a**3
areal = density * depth
flux = current / e
removal_rate = ion_yield * flux
recession = removal_rate / density
time = e * density * depth / (ion_yield * current)
assert abs(time - 40.0) < 0.5

# Test: atomic density and plane spacing from an explicitly built crystal
basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0],
                  [1, 1, 1], [1, 3, 3], [3, 1, 3], [3, 3, 1]])
cells = np.arange(-12, 12)
corners = np.stack(np.meshgrid(cells, cells, cells), axis=-1).reshape(-1, 3)
atoms = (4 * corners[:, None, :] + basis[None, :, :]).reshape(-1, 3)
radius = 10.3 * a
inside = np.sum((atoms * a / 4)**2, axis=1) < radius**2
counted_density = inside.sum() / (4 * np.pi * radius**3 / 3)
assert abs(counted_density / density - 1) < 0.01
plane_gaps = np.diff(np.unique(atoms[:, 2])) * a / 4
assert np.allclose(plane_gaps, a / 4)
planes = depth / plane_gaps[0]

# Test: single ions with random arrival times on many small patches
patch_side = 5 * NM
patch_atoms = int(round(areal * patch_side**2))
patches, ions_each = 400, 8500
finish = np.empty(patches)
for k in range(patches):
    arrival = np.cumsum(rng.exponential(1 / (flux * patch_side**2), ions_each))
    hits = np.flatnonzero(rng.random(ions_each) < ion_yield)
    assert len(hits) >= patch_atoms
    finish[k] = arrival[hits[patch_atoms - 1]]
spread = 1 / np.sqrt(patch_atoms)
simulated_spread = finish.std(ddof=1) / finish.mean()
# statistical error: about 0.2 % in the mean, 3.5 % in the spread
assert abs(finish.mean() / time - 1) < 0.01
assert abs(simulated_spread / spread - 1) < 0.15


# Depletion of a reacted layer that holds silicon of thickness "store".
# The yield is assumed proportional to the reacted silicon left, as for one
# removable atom per site. The times depend strongly on this: if stacked atoms
# were removed from the top, 90 % of 0.5 nm would take about 54 s, not 92 s.
def time_constant(store):
    return e * density * store / (ion_yield * current)


def depletion_time(removed, store):
    return time_constant(store) * np.log(store / (store - removed))


def simulated_fraction(store, duration, sites=200000):
    """Ions strike random sites; a site can lose its atom only once."""
    area = sites / (density * store)
    ions = rng.poisson(flux * area * duration)
    struck = rng.integers(0, sites, ions)
    effective = struck[rng.random(ions) < ion_yield]
    return len(np.unique(effective)) / sites


fraction_at_time = 1 - np.exp(-time / time_constant(depth))
simulated_at_time = simulated_fraction(depth, time)
time_90 = depletion_time(0.9 * depth, depth)
double_store = 2 * depth
time_double = depletion_time(depth, double_store)
# statistical error of each simulated fraction: about 0.001
assert abs(simulated_at_time - fraction_at_time) < 0.006
assert abs(simulated_fraction(depth, time_90) - 0.9) < 0.006
assert abs(simulated_fraction(double_store, time_double) - 0.5) < 0.006
large_store_time = depletion_time(depth, 1000 * depth)
assert abs(large_store_time / time - 1) < 0.001
mean_yield = fraction_at_time * areal / (flux * time)


# Sputtering of the bare part, against numerical integration of the rates
def bare_depth(duration, store):
    x = duration / time_constant(store)
    return bare_yield / ion_yield * store * (x - 1 + np.exp(-x))


def rates(t, y):
    """y: reacted silicon left and bare silicon lost, both in nm."""
    covered = y[0] * NM / depth
    speed = flux / density / NM
    return [-ion_yield * speed * covered, bare_yield * speed * (1 - covered)]


for duration in (time, time_90):
    run = solve_ivp(rates, (0, duration), [depth / NM, 0.0],
                    rtol=1e-9, atol=1e-12)
    assert abs(run.y[1, -1] - bare_depth(duration, depth) / NM) < 1e-6

# Reading of the current, against charge added up ion by ion
time_if_reading = time * (1 + double_fraction + electrons_per_ion)
ions = 4000000
charges = (ions + np.count_nonzero(rng.random(ions) < double_fraction)
           + rng.poisson(electrons_per_ion, ions).sum())
removed = np.count_nonzero(rng.random(ions) < ion_yield)
counted_time = charges * e / removed * areal / current
assert abs(counted_time / time_if_reading - 1) < 0.01

# Residual chlorine, against quadrature over the Maxwell distribution
mass = cl2_mass_u * const.atomic_mass
kT = const.k * gas_temperature
pressure = residual_torr * const.torr
cl2_flux = pressure / np.sqrt(2 * np.pi * mass * kT) * 1e-4
v0 = np.sqrt(kT / mass)
mean_u = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(pressure / kT * v0 * mean_u * 1e-4 / cl2_flux - 1) < 1e-8
cl_per_si = 2 * cl2_flux * time / areal
pressure_tenth = residual_torr * 0.1 / cl_per_si

print("INPUTS")
print(f"yield: {ion_yield:.1f} Si atoms per ion")
print(f"ion current density: {current * 1e3:.1f} mA/cm^2")
print(f"silicon thickness to remove: {depth / NM:.1f} nm")
print(f"elementary charge: {e:.4e} C")
print(f"silicon lattice constant: {a / NM:.4f} nm")
print("MAIN RESULT")
print(f"atomic density of silicon: {density:.3e} cm^-3")
print(f"density counted in built crystal: {counted_density:.3e} cm^-3")
print(f"spacing of (001) planes: {plane_gaps[0] / NM:.4f} nm")
print(f"thickness in (001) planes: {planes:.2f}")
print(f"atoms to remove: {areal:.3e} cm^-2")
print(f"ion flux: {flux:.3e} cm^-2 s^-1")
print(f"atom removal rate: {removal_rate:.3e} cm^-2 s^-1")
print(f"recession rate: {recession / NM:.4f} nm/s")
print(f"ion exposure time: {time:.2f} s")
print(f"ion dose: {flux * time:.3e} cm^-2")
print(f"time at ten times the current: {time / 10:.2f} s")
print("RANDOM ARRIVAL")
print(f"patch side: {patch_side / NM:.0f} nm; atoms removed: {patch_atoms}")
print(f"simulated mean time: {finish.mean():.2f} s")
print(f"relative spread, formula: {100 * spread:.1f} %")
print(f"relative spread, simulated: {100 * simulated_spread:.1f} %")
print("DEPLETION, YIELD ASSUMED 0.1 TIMES FRACTION OF LAYER LEFT")
print(f"time constant, layer of {depth / NM:.1f} nm: "
      f"{time_constant(depth):.2f} s")
print(f"fraction removed after {time:.1f} s: {fraction_at_time:.3f}")
print(f"same fraction, simulated: {simulated_at_time:.3f}")
print(f"depth removed by then: {fraction_at_time * depth / NM:.3f} nm")
print(f"mean yield up to then: {mean_yield:.4f} Si atoms per ion")
print(f"time to remove 90 % of the layer: {time_90:.1f} s")
print(f"time for {depth / NM:.1f} nm from a layer holding "
      f"{double_store / NM:.1f} nm: {time_double:.1f} s")
print("OTHER NEGLECTED EFFECTS")
print(f"bare-silicon yield (rough): {bare_yield:.2f} Si atoms per ion")
print(f"bare silicon lost by {time:.1f} s: "
      f"{bare_depth(time, depth) / NM:.3f} nm")
print(f"bare silicon lost by {time_90:.1f} s: "
      f"{bare_depth(time_90, depth) / NM:.3f} nm")
print(f"doubly charged fraction (rough): {double_fraction:.2f}")
print(f"electrons released per ion (rough): {electrons_per_ion:.1f}")
print(f"time if collector reads {current * 1e3:.1f} mA/cm^2: "
      f"{time_if_reading:.1f} s")
print(f"same time from counted charges: {counted_time:.1f} s")
print(f"residual Cl2 pressure: {residual_torr:.0e} Torr "
      f"at {gas_temperature:.0f} K")
print(f"Cl2 molecular mass: {cl2_mass_u:.1f} u")
print(f"Cl2 flux: {cl2_flux:.2e} cm^-2 s^-1")
print(f"Cl atoms arriving per Si atom removed: {cl_per_si:.1f}")
print(f"Cl2 pressure for 0.1 Cl per Si: {pressure_tenth:.1e} Torr")
print("all good")
```

Running it gives:

```
INPUTS
yield: 0.1 Si atoms per ion
ion current density: 0.1 mA/cm^2
silicon thickness to remove: 0.5 nm
elementary charge: 1.6022e-19 C
silicon lattice constant: 0.5431 nm
MAIN RESULT
atomic density of silicon: 4.994e+22 cm^-3
density counted in built crystal: 4.981e+22 cm^-3
spacing of (001) planes: 0.1358 nm
thickness in (001) planes: 3.68
atoms to remove: 2.497e+15 cm^-2
ion flux: 6.242e+14 cm^-2 s^-1
atom removal rate: 6.242e+13 cm^-2 s^-1
recession rate: 0.0125 nm/s
ion exposure time: 40.01 s
ion dose: 2.497e+16 cm^-2
time at ten times the current: 4.00 s
RANDOM ARRIVAL
patch side: 5 nm; atoms removed: 624
simulated mean time: 40.00 s
relative spread, formula: 4.0 %
relative spread, simulated: 3.8 %
DEPLETION, YIELD ASSUMED 0.1 TIMES FRACTION OF LAYER LEFT
time constant, layer of 0.5 nm: 40.01 s
fraction removed after 40.0 s: 0.632
same fraction, simulated: 0.632
depth removed by then: 0.316 nm
mean yield up to then: 0.0632 Si atoms per ion
time to remove 90 % of the layer: 92.1 s
time for 0.5 nm from a layer holding 1.0 nm: 55.5 s
OTHER NEGLECTED EFFECTS
bare-silicon yield (rough): 0.01 Si atoms per ion
bare silicon lost by 40.0 s: 0.018 nm
bare silicon lost by 92.1 s: 0.070 nm
doubly charged fraction (rough): 0.05
electrons released per ion (rough): 0.1
time if collector reads 0.1 mA/cm^2: 46.0 s
same time from counted charges: 46.0 s
residual Cl2 pressure: 1e-06 Torr at 300 K
Cl2 molecular mass: 70.9 u
Cl2 flux: 2.41e+14 cm^-2 s^-1
Cl atoms arriving per Si atom removed: 7.7
Cl2 pressure for 0.1 Cl per Si: 1.3e-08 Torr
all good
```
